# Lowering the electron barrier at a gated graphene contact

## Problem

A graphene sheet serves as the contact to a semiconductor. An electron leaving the graphene at its Fermi level $\mu$ must reach the conduction-band edge $E_C$ of the semiconductor at the contact, so the electron barrier is

$$\phi=E_C-\mu .$$

A gate adds electrons to the graphene. Let $E_D$ be the Dirac energy, where the two bands of graphene meet, and let $n$ be the net electron density in the graphene, counted from neutrality. Assume that the band alignment $\Phi_0=E_C-E_D$ stays fixed during gating.

1. Estimate by scaling how far the barrier falls when $n$ goes from zero to $5\times10^{12}\ \mathrm{cm^{-2}}$. The Fermi velocity is $v=1.0\times10^6$ m/s.
2. Find the lowering from the band structure at low temperature, and compare it with the estimate.
3. Apply the result to graphene on undoped monolayer MoS$_2$ at 300 K, with $\Phi_0=0.40$ eV and a gate under the graphene behind 10 nm of SiO$_2$ of relative permittivity 3.9. Find the gate voltage, and decide when the assumption of fixed alignment can be trusted.

## First estimate by scaling

Near the Dirac energy an electron has energy $\hbar v k$ above $E_D$, where $k$ is its wavevector measured from the band-touching point. There is no mass and no gap to set an energy scale. We leave out the repulsion between electrons, which would bring in $e^2/4\pi\varepsilon_0$, a second energy times a length. At low temperature the available quantities are then $\hbar v$, an energy times a length, and $n$, an inverse area. The one energy that can be built from them is

$$E_{\rm est}=\hbar v\sqrt n ,$$

up to a pure number. Physically, each added electron has an area $1/n$ to itself, so the wavevectors involved are of order $\sqrt n$.

With $\hbar v=0.6582$ eV nm and $n=0.05\ \mathrm{nm^{-2}}$, we have $\sqrt n=0.2236\ \mathrm{nm^{-1}}$ and

$$E_{\rm est}=0.6582\times0.2236\ \mathrm{eV}\approx0.15\ \mathrm{eV}.$$

The estimate gives the square-root law and the order of magnitude. The pure number requires a count of states.

## Solution

### From barrier to Fermi level

Add and subtract $E_D$ in the definition of the barrier:

$$\phi=(E_C-E_D)-(\mu-E_D)=\Phi_0-(\mu-E_D).$$

At neutrality $\mu=E_D$, because the bands derived below are symmetric about $E_D$ and the lower one is just filled. Hence $\phi(0)=\Phi_0$, and

$$\phi(0)-\phi(n)=\mu(n)-E_D .$$

The constant $\Phi_0$ has cancelled. It decides whether a barrier is left, but not how far the barrier moves.

### The linear band

Graphene has two atoms, A and B, per unit cell. Let an electron hop between nearest neighbours with amplitude $-t$, and measure energy from $E_D$. For a Bloch wave with amplitudes $c_A$ and $c_B$,

$$Ec_A=f\,c_B,\qquad Ec_B=f^*c_A,$$

$$f(\mathbf k)=-t\left(1+e^{i\mathbf k\cdot\mathbf a_1}+e^{i\mathbf k\cdot\mathbf a_2}\right).$$

The lattice vectors are $\mathbf a_1=a(\tfrac12,\tfrac{\sqrt3}{2})$ and $\mathbf a_2=a(-\tfrac12,\tfrac{\sqrt3}{2})$. Inserting one equation in the other gives $E^2=|f|^2$, so $E=\pm|f|$: the bands are symmetric about $E_D$.

At $\mathbf K=(4\pi/3a,0)$ the phases are $\pm2\pi/3$, and $1+2\cos(2\pi/3)=0$, so the bands touch. Put $\mathbf k=\mathbf K+\mathbf q$ and keep first order in $\mathbf q$:

$$f\approx-it\left[(\mathbf a_1\!\cdot\mathbf q)\,e^{2\pi i/3}+(\mathbf a_2\!\cdot\mathbf q)\,e^{-2\pi i/3}\right].$$

In the bracket, $q_x$ is multiplied by $\tfrac a2\cdot2i\sin(2\pi/3)=i\tfrac{\sqrt3}{2}a$, and $q_y$ by $\tfrac{\sqrt3}{2}a\cdot2\cos(2\pi/3)=-\tfrac{\sqrt3}{2}a$. Therefore

$$f\approx\frac{\sqrt3}{2}at\,(q_x+iq_y),\qquad |E|=\hbar vq,\qquad \hbar v=\frac{\sqrt3}{2}at .$$

Since $f(-\mathbf k)=f^*(\mathbf k)$, the point $-\mathbf K$ has the same energies. It is not connected to $\mathbf K$ by a reciprocal lattice vector, so it is a second valley. With two spins, each wavevector near a touching point counts four times.

### Counting the electrons

In a sheet of area $A$ with periodic boundaries, each allowed wavevector occupies an area $(2\pi)^2/A$ in wavevector space. At low temperature the added electrons fill a disc of radius $k_F$ in each valley:

$$n=\frac4A\,\frac{\pi k_F^2}{(2\pi)^2/A}=\frac{k_F^2}{\pi},\qquad k_F=\sqrt{\pi n}.$$

The Fermi level lies at the energy of the disc's edge, so the lowering is

$$\boxed{\phi(0)-\phi(n)=E_F=\hbar v\sqrt{\pi n}}$$

For the given density,

$$k_F=\sqrt{\pi\times0.05}\ \mathrm{nm^{-1}}=0.3963\ \mathrm{nm^{-1}},$$

$$E_F=0.6582\times0.3963\ \mathrm{eV}=0.261\ \mathrm{eV}=4.18\times10^{-20}\ \mathrm J .$$

The barrier falls by about 0.26 eV. As a test of the counting, the allowed wavevectors below this energy were counted one by one for a square sheet of side 4 µm. They give $5.0004\times10^{12}\ \mathrm{cm^{-2}}$, in agreement with the density put in.

If the gate removes electrons instead, $\mu$ moves below $E_D$. In this model the bands are symmetric, so an equal density of holes raises the electron barrier by the same amount.

## Comparison of the two

The ratio of the solution to the estimate is

$$\frac{E_F}{E_{\rm est}}=\sqrt\pi\approx1.77 .$$

The estimate is low because a disc of radius $\sqrt n$ holds a density $(\sqrt n)^2/\pi=n/\pi$, less than a third of the electrons. The others must go to larger wavevectors. With $g$ copies of each state instead of four, the same count gives $n=gk_F^2/4\pi$ and a factor $\sqrt{4\pi/g}$. Dimensional analysis cannot see $g$, which is a pure number.

Both results contain the square root, and it governs how the gate acts. At low temperature the first quarter of the charge lowers the barrier by 0.130 eV, half of the total. Doubling the density from $n$ to $2n$ adds a further $(\sqrt2-1)E_F=0.108$ eV. The value 0.26 eV thus belongs to a start at neutrality; the same dose given to graphene that already holds electrons does less.

## Room temperature

Temperature brings in a second energy, $kT=25.85$ meV at 300 K, where $k$ now denotes Boltzmann's constant. Scaling then allows any function of $kT/(\hbar v\sqrt n)$ as a factor, and the count must be repeated. Set $E_D=0$. The density of states follows from $n=E^2/[\pi(\hbar v)^2]$ by differentiation:

$$D_g(E)=\frac{2|E|}{\pi(\hbar v)^2}.$$

Let $F(x)=1/(e^{x/kT}+1)$. A state at $-E$ is empty with probability $1-F(-E-\mu)=F(E+\mu)$. Electrons minus holes give

$$n=\frac{2}{\pi(\hbar v)^2}(I_--I_+),\qquad I_\mp=\int_0^\infty E\,F(E\mp\mu)\,dE .$$

In $I_-$ put $E=\mu+x$, and use $F(-x)=1-F(x)$ for the part with negative $x$:

$$I_-=\int_0^\infty(\mu+x)F(x)\,dx+\int_0^\mu(\mu-x)[1-F(x)]\,dx .$$

The term with 1 gives $\mu^2/2$. For the remaining term, extend the range to infinity and correct for the extension:

$$\int_0^\mu(\mu-x)F\,dx=\int_0^\infty(\mu-x)F\,dx+\int_\mu^\infty(x-\mu)F\,dx .$$

The last integral is $I_+$, as $x=E+\mu$ shows. Collecting terms,

$$I_-=\frac{\mu^2}{2}+2\int_0^\infty xF(x)\,dx-I_+=\frac{\mu^2}{2}+\frac{\pi^2(kT)^2}{6}-I_+ .$$

Here $\int_0^\infty xF\,dx=(kT)^2(1-\tfrac14+\tfrac19-\dots)=\pi^2(kT)^2/12$, from expanding $F$ in powers of $e^{-x/kT}$. Since $\pi(\hbar v)^2n=E_F^2$, we obtain

$$E_F^2=\mu^2+\frac{\pi^2}{3}(kT)^2-4I_+ .$$

Because $F(E+\mu)<e^{-(E+\mu)/kT}$, the integral $I_+$ is smaller than $(kT)^2e^{-\mu/kT}$. Here $\mu$ is about ten times $kT$, so it can be dropped:

$$\mu\approx\sqrt{E_F^2-\frac{\pi^2}{3}(kT)^2}=\sqrt{0.0681-0.0022}\ \mathrm{eV}\approx0.257\ \mathrm{eV}.$$

The full integral gives the same value. Warming to 300 K at fixed density reduces the lowering by 4 meV. At higher energy there are more states, so a thermally spread distribution needs a slightly lower Fermi level to hold the same charge.

Close to neutrality the opposite limit holds. For $\mu\ll kT$, expand $I_--I_+$ to first order in $\mu$:

$$I_--I_+\approx2\mu\int_0^\infty E\left(-\frac{dF}{dE}\right)dE=2\mu\int_0^\infty F\,dE=2\mu kT\ln2 ,$$

where the middle step is an integration by parts. Hence

$$\mu\approx\frac{E_F^2}{4\ln2\;kT}=\frac{\pi(\hbar v)^2n}{4\ln2\;kT}.$$

The lowering starts out linear in $n$. The infinite initial slope of the square root belongs to zero temperature.

## The MoS$_2$ contact

With $\Phi_0=0.40$ eV, the barrier at 300 K falls to $0.40-0.257=0.143$ eV. The Boltzmann factor $e^{-\phi/kT}$ grows by

$$e^{0.2566/0.02585}\approx2\times10^4 .$$

This is the gain in the thermal factor for passing over the barrier. It is not a prediction of the current, which also depends on tunnelling and on the resistance of the channel.

**Gate voltage.** If all the induced charge is in the graphene, Gauss's law gives the oxide field

$$\mathcal E=\frac{en}{\varepsilon_r\varepsilon_0}=2.32\ \mathrm{MV/cm},$$

below the rough breakdown field of 10 MV/cm for SiO$_2$. The drop across 10 nm is 2.32 V. A voltmeter reads the difference between the Fermi levels of gate and graphene, so the rise of $\mu$ above $E_D$ must be added. For a metal gate with negligible Fermi-level shift of its own, measured from neutrality and using the low-temperature $E_F$,

$$V=2.32\ \mathrm V+0.26\ \mathrm V=2.58\ \mathrm V .$$

About a tenth of the applied voltage goes into moving the Fermi level through the band.

## When is the alignment fixed?

A field in the narrow gap between graphene and MoS$_2$ shifts $E_C$ relative to $E_D$. To find the size of this shift, treat each material as a charged sheet, with a vacuum gap $d=0.33$ nm between them. Hold the total induced density at $n=n_g+n_s$, with $n_g$ in graphene and $n_s$ in MoS$_2$. The barrier becomes

$$\phi=\Phi_0-\mu(n_g)+\delta ,$$

where $\delta$ is the alignment shift.

With the gate on the graphene side, there is no field beyond the MoS$_2$, so the field in the gap ends on $n_s$. It points towards the MoS$_2$, and electron energy rises along the field:

$$\delta=+\frac{e^2n_sd}{\varepsilon_0}.$$

With the gate on the MoS$_2$ side, the field in the gap ends on the graphene charge and points towards the graphene. The MoS$_2$ band edge is then lowered relative to $E_D$:

$$\delta=-\frac{e^2n_gd}{\varepsilon_0}.$$

The MoS$_2$ density depends on the barrier. A parabolic band in two dimensions has $m/(2\pi\hbar^2)$ states per area and energy for each spin and valley. With two of each, the total is $D=2m/(\pi\hbar^2)$, and integrating $D$ times the Fermi function upwards from $E_C$ gives

$$n_s=D\,kT\ln\left(1+e^{-\phi/kT}\right).$$

Take $m=0.5$ electron masses. Before gating, $e^{-0.40/0.02585}\approx2\times10^{-7}$, so the MoS$_2$ is practically empty and the starting barrier is 0.40 eV. Solving the equations together at 300 K gives:

| Gate position | $n_g$ ($10^{12}$ cm$^{-2}$) | $n_s$ ($10^{12}$ cm$^{-2}$) | $\delta$ (meV) | Lowering (eV) |
|---|---:|---:|---:|---:|
| Graphene side | 4.96 | 0.04 | +2 | 0.253 |
| MoS$_2$ side | 2.8 | 2.2 | −170 | 0.361 |

In the first case graphene screens the contact from the gate. Less than one per cent of the charge reaches the MoS$_2$, and the alignment moves by 2 meV. Within this model of sheets without thickness, fixed alignment is then a good assumption. The 2 meV counts only the spilled charge. In a real layer the field $en/\varepsilon_0\approx0.9$ V/nm ends across the thickness of the graphene. The spread of the added charge and the polarisation of the layer can each move the alignment by a few tens of meV on a rough estimate, in opposite directions. Neither is included here.

In the second case the gate field must cross the MoS$_2$ and the gap to reach the graphene. The total lowering of 0.361 eV consists of a Fermi-level rise of 0.191 eV and an alignment shift of 0.170 eV. The barrier left is 0.039 eV, about $1.5\,kT$, and the MoS$_2$ takes over two fifths of the charge. The formula $\hbar v\sqrt{\pi n}$ still gives the low-temperature Fermi-level rise if $n$ is the density in graphene, but this rise is no longer the whole change of the barrier. A gap permittivity above that of vacuum would reduce the potential drop for a given charge, while a larger distance between the two charge sheets would increase it, so the 170 meV is only a rough estimate. A distance of 0.5 nm gives about 200 meV, and the same distance with a relative permittivity of 2 gives about 150 meV.

The semiconductor must also stay nearly empty for a simpler reason. If $\Phi_0$ were below 0.26 eV, the formula would put $\mu$ above $E_C$, and electrons would spill into the semiconductor before the full density was reached in graphene. At 300 K the spilling matters earlier. With $\Phi_0=0.30$ eV and the gate on the graphene side, the same equations put about 9% of the charge in the MoS$_2$. The alignment then moves by 26 meV and the barrier falls by only 0.218 eV. The final barrier is then 3.2 $kT$, which is too low; with $\Phi_0=0.40$ eV it is 5.7 $kT$, and less than one per cent of the charge spills. At 300 K a gate on the MoS$_2$ side does not keep the alignment fixed even at low density: for $\Phi_0=0.40$ eV and $n=10^{11}\ \mathrm{cm^{-2}}$, the shift is still about a quarter of the lowering. In this model, at 300 K and $n=5\times10^{12}\ \mathrm{cm^{-2}}$, fixed alignment therefore needs both a gate on the graphene side and a final barrier of about 5 to 6 $kT$ or more. The lowering then falls short of the fixed-alignment value by about 1 to 2%. The threshold rises at lower density, because a given barrier puts the same $n_s$ in the MoS$_2$ whatever $n$ is. For the same final barriers the shortfall is 3 to 8% at $10^{12}\ \mathrm{cm^{-2}}$ and 15 to 34% at $10^{11}\ \mathrm{cm^{-2}}$.

## The model beside real contacts

The alignment, mass, gap and velocity used here are rough typical values for graphene on MoS$_2$. The oxide thickness affects only the gate voltage: at the same oxide field, 300 nm would need about 70 V across the oxide, while the lowering at fixed $n$ would be unchanged.

The remaining assumptions differ greatly in weight:

- **Straight bands.** The nearest-neighbour lattice model with $a=0.246$ nm and $t=3.09$ eV has the same $v$. Its full bands change the lowering by −0.2 meV, so curvature is negligible within that model at this density. Hopping between next-nearest neighbours, left out here, would change the lowering by roughly 1 to 2 meV for amplitudes of 0.1 to 0.3 eV.
- **Fermi velocity.** At low temperature and fixed alignment, the lowering is proportional to $v$. A velocity 10% higher then adds 26 meV, more than the thermal correction and the graphene-side alignment shift together. With the contact equations above, at 300 K and with the gate on the graphene side, it adds 22 meV.
- **Uniform charge.** Real sheets have puddles of electrons and holes near neutrality. A rough puddle density of $10^{11}\ \mathrm{cm^{-2}}$ corresponds to a Fermi energy of 37 meV at low temperature. At 300 K the linear law found above for small $n$ gives roughly 20 meV instead, so the starting barrier at room temperature varies from place to place by about 20 meV either way. At the gated end, the same density variation $\delta n$ moves the barrier by $E_F\,\delta n/(2n)\approx3$ meV.

For a gate on the graphene side and $\Phi_0=0.40$ eV, the velocity and the uneven starting point each bring an uncertainty of roughly a tenth of the lowering. The charge spread and the polarisation of the graphene layer, estimated above at a few tens of meV each and opposite in sign, can matter as much or more. No more than two digits are therefore worth quoting: about 0.26 eV with the alignment held fixed, and about 0.25 eV for the contact at 300 K. Both values assume an interface without gap or defect states, which in a real sample would take up charge and reduce the lowering. Values with more digits are in the numerical output below.

## Computed values

```
Net electron density n = 5.00e+12 cm^-2
Fermi velocity v = 1.00e+06 m/s
hbar*v = 0.6582 eV nm
Fermi wavevector = 0.3963 nm^-1
Barrier lowering, low temperature = 0.2609 eV
Barrier lowering, low temperature = 4.180e-20 J
Density from box count = 5.0004e+12 cm^-2
Box side = 4.0 um
Lowering at n/4 = 0.1304 eV
Extra lowering from n to 2n = 0.1081 eV
Barrier at neutrality (rough input) = 0.40 eV
Barrier at n, low temperature = 0.1391 eV
Temperature = 300 K
kT = 25.85 meV
Lowering at this temperature = 0.2566 eV
Thermal reduction of lowering = 4.25 meV
Barrier at n, this temperature = 0.1434 eV
Boltzmann factor ratio = 2.05e+04
Oxide thickness = 10 nm
Oxide relative permittivity = 3.9
Oxide field = 2.32 MV/cm
Rough breakdown field = 10 MV/cm
Voltage across oxide = 2.320 V
Gate voltage from neutrality = 2.581 V
Graphene lattice constant (input) = 0.246 nm
Tight-binding hopping for this v = 3.090 eV
Tight-binding lowering = 0.2607 eV
Tight-binding minus linear = -0.16 meV
Shift, 12 to 24 angles = 5.1e-05 meV
Change if v is 10% higher = 26.1 meV
Puddle density (rough) = 1.0e+11 cm^-2
Fermi energy of puddles = 36.9 meV
Contact gap (rough) = 0.33 nm
MoS2 electron mass (rough) = 0.5 m_e
Graphene-side gate: graphene density = 4.963e+12 cm^-2
Graphene-side gate: MoS2 density = 3.717e+10 cm^-2
Graphene-side gate: alignment shift = 2.2 meV
Graphene-side gate: barrier = 0.1466 eV
Graphene-side gate: barrier lowering = 0.2534 eV
MoS2-side gate: graphene density = 2.845e+12 cm^-2
MoS2-side gate: MoS2 density = 2.155e+12 cm^-2
MoS2-side gate: alignment shift = -169.9 meV
MoS2-side gate: barrier = 0.0390 eV
MoS2-side gate: barrier lowering = 0.3610 eV
```
